Threshold above flat band in a silicon MOS capacitor

**Problem**

A flat capacitor consists of a metal gate, 5 nm of SiO₂ and a thick p-type silicon crystal. The acceptor density is N = 1.0 × 10¹⁷ cm⁻³ and the temperature is 300 K. At one particular gate bias, the flat-band voltage V_FB, the potential in the silicon is uniform. A more positive gate repels holes from the interface and attracts electrons to it. Threshold, V_T, is defined here as the bias at which the electron density at the silicon surface equals the hole density deep in the crystal. Show that V_T lies about 1.07 V above V_FB.

Take relative permittivities of 11.7 for silicon and 3.9 for SiO₂, and an intrinsic carrier density n_i = 1.0 × 10¹⁰ cm⁻³. These are rounded customary values. The acceptors are uniform and fully ionized, the silicon is in thermal equilibrium, and there is no charge in the oxide or at its interface. Electrons and holes obey Boltzmann statistics, which is reasonable while their densities stay well below roughly 10¹⁹ cm⁻³. Quantum confinement of electrons at the surface is left out.

Potentials are in volts and carrier densities in cm⁻³. Layer thicknesses are quoted in nanometres, and centimetres are used where permittivities, charges per area or densities enter a calculation. The elementary charge q is positive, and ε_s and ε_ox are the permittivities of silicon and oxide.

**First estimate by scaling**

The bias above flat band is shared between the silicon, whose bands bend, and the oxide, which carries a field. Each share can be estimated separately.

Carrier densities change by a factor e when the potential changes by kT/q = 0.02585 V. The hole density in the bulk is close to N, and the product of electron and hole densities is n_i². The bulk electron density is therefore about n_i²/N. To raise it to N at the surface, it must grow by the factor (N/n_i)² = 10¹⁴. The potential needed is

ψ_s ≈ (kT/q) ln(10¹⁴) = 0.02585 V × 32.24 = 0.833 V.

Holes leave the region where the potential is raised, and the negative acceptor ions stay behind. Let this region have a thickness of order L. Its charge per area is of order qNL, so its field is of order qNL/ε_s. The potential across it is of order field times thickness:

ψ_s ~ qNL²/ε_s, so L ~ √(ε_s ψ_s/(qN)).

With ε_s = 1.036 × 10⁻¹² F/cm and q = 1.602 × 10⁻¹⁹ C,

L² ~ (1.036 × 10⁻¹² × 0.833)/(1.602 × 10⁻¹⁹ × 10¹⁷) cm² = 5.39 × 10⁻¹¹ cm²,

which gives L ~ 73 nm. The field in the silicon is then of order 0.833 V/73 nm = 0.0114 V/nm. The oxide has a permittivity three times smaller, so its field is three times larger, 0.034 V/nm. Over 5 nm this gives

oxide drop ~ 0.17 V.

The estimate for the bias above flat band is 0.83 V + 0.17 V = 1.00 V. The first share rests on the Boltzmann factor and contains no undetermined number. The second is known only up to a factor of order one, because the field was treated as if it had the same strength throughout the layer.

**Exact solution within the model**

*The bulk.* Deep in the silicon the charge density vanishes. With p₀ and n₀ the hole and electron densities there,

p₀ − n₀ = N, p₀n₀ = n_i².

The second condition is satisfied by writing p₀ = n_i exp(u_F) and n₀ = n_i exp(−u_F). The first then becomes 2n_i sinh(u_F) = N, or

u_F = arsinh(N/(2n_i)).

Since N/n_i = 10⁷, this is ln(N/n_i) to all the digits used here: u_F = 16.118. The corresponding voltage is

φ_F = (kT/q) u_F = 0.02585 V × 16.118 = 0.4167 V.

*The surface condition.* Let x run from the interface, x = 0, into the silicon. Let ψ(x) be the potential relative to the bulk, and u = qψ/kT. A positive potential lowers the energy of an electron and raises that of a hole, so

n = n₀ exp(u), p = p₀ exp(−u).

Threshold requires n₀ exp(u_s) = p₀, where the subscript s denotes the surface. Hence exp(u_s) = p₀/n₀ = exp(2u_F), and

u_s = 2u_F, ψ_s = 2φ_F = 0.8334 V.

*The surface field.* The charge density is ρ = q(p − n − N), and Poisson's equation is ψ″ = −ρ/ε_s. Written out,

ψ″ = (q/ε_s)[N + n₀ exp(u) − p₀ exp(−u)].

The right-hand side depends on position through ψ alone, so one integration can be done in closed form. Multiply by ψ′. The left side becomes the derivative of (ψ′)²/2. Integrate from the deep bulk, where ψ = 0 and ψ′ = 0, to the surface, where ψ′ = −E_s:

E_s²/2 = (q/ε_s) ∫₀^ψ_s [N + n₀ exp(u) − p₀ exp(−u)] dψ.

With dψ = (kT/q) du, the three terms integrate to

ε_s E_s²/2 = kT { N u_s + n₀[exp(u_s) − 1] + p₀[exp(−u_s) − 1] }.

This holds at any surface potential. At threshold, n₀ exp(u_s) = p₀ and p₀ exp(−u_s) = n₀, so the two carrier terms are

n₀[exp(u_s) − 1] = p₀ − n₀,
p₀[exp(−u_s) − 1] = n₀ − p₀.

They cancel. The surface has exchanged its electron and hole densities with respect to the bulk, and the sum of the two is unchanged. What remains is ε_s E_s²/2 = kT N u_s = qNψ_s, or

E_s = √(2qNψ_s/ε_s), with ψ_s = 2φ_F.

The positive root applies because the potential falls from the surface into the bulk.

*The oxide.* Apply Gauss's law to a box that reaches from just inside the silicon surface to the neutral bulk. The field enters at the surface and is zero at the far end, so the silicon charge per area is −ε_s E_s. Its magnitude is

Q = ε_s E_s = √(2ε_s qN · 2φ_F).

No charge sits at the interface, so ε_ox E_ox = ε_s E_s = Q. No charge sits in the oxide either, so E_ox is uniform and the voltage across the thickness t is

E_ox t = Qt/ε_ox = Q/C_ox, with C_ox = ε_ox/t.

*The gate bias.* The applied voltage equals ψ_s plus the oxide drop plus a constant set by the work functions of gate and silicon. At flat band the first two vanish, so the constant is V_FB. Therefore

V_T − V_FB = 2φ_F + √(2ε_s qN · 2φ_F)/C_ox.

*Numbers.* Define the length W = √(2ε_s · 2φ_F/(qN)) = 103.8 nm, so that Q = qNW. Then

NW = 10¹⁷ cm⁻³ × 1.038 × 10⁻⁵ cm = 1.038 × 10¹² cm⁻²,
Q = 1.602 × 10⁻¹⁹ C × 1.038 × 10¹² cm⁻² = 0.1663 µC/cm².

With C_ox = 0.6906 µF/cm², the oxide drop is 0.1663/0.6906 V = 0.2408 V, and

V_T − V_FB = 0.8334 V + 0.2408 V = 1.074 V.

This is the 1.07 V to be shown. As an independent test, the full Poisson equation, with electrons and holes included and the oxide attached, was solved on a grid. The bias was varied until the surface electron density equalled p₀. This happened at 1.0742 V, in agreement with the formula (see the numerical output).

**Comparison of the estimate and the solution**

The estimate of 1.00 V is low by 0.07 V, or about 7% of the solution. The silicon share is the same in both, so the whole difference lies in the oxide drop: 0.17 V against 0.24 V, a ratio of 1/√2.

The missing factor can be traced to the shape of the field. Suppose that holes are absent up to a sharp edge at depth W and undisturbed beyond it. The field then falls linearly from qNW/ε_s at the surface to zero at W. Its average is half its surface value, so ψ_s = qNW²/(2ε_s). The scaling argument omitted this half. For a given ψ_s the true layer is thicker than L by √2, and its charge is larger by the same factor.

The quality of the estimate depends on the oxide. The oxide drop is proportional to t, with a slope of 0.2408 V/5 nm = 0.048 V/nm. For a very thin oxide the bias tends to 2φ_F, and estimate and solution coincide. For a very thick one the oxide drop dominates, and the estimate approaches 1/√2 of the solution, 29% too low. The two shares are equal at t = 5 nm × 0.8334/0.2408 ≈ 17 nm.

**Why the sharp-edge picture gives the right charge**

The sharp-edge picture contains no electrons, although threshold is defined by their presence, and it ignores the gradual return of the holes. It nevertheless gives the charge found from the full equation. The cancellation of the carrier terms is responsible, and it belongs to threshold.

Ordinary depletion shows the contrast. At u_s = 1.5u_F = 24.18, electrons are still scarce at the surface. Divide the curly bracket by N. Since p₀/N ≈ 1 and exp(−u_s) is negligible, the hole term is −1. The electron term is about exp(−0.5u_F) ≈ 0.0003. The bracket is thus close to u_s − 1, and direct integration of the charge density gives 23.18. The sharp-edge formula would use 24.18. It overestimates the squared field by about 4% and the field by about 2%. At threshold the electron term has grown to +1 and removes the difference.

The same balance appears in the charge. The grid solution contains 1.65 × 10¹⁰ electrons per cm² at threshold, 1.6% of the total. The number of missing holes falls short of NW by the same amount, because the total is NW.

The size of the electron layer follows from the surface field, E_s = 2ψ_s/W = 0.1606 MV/cm. Near the surface ψ falls by about E_s x, so the electron density decays as exp(−qE_s x/kT). The decay length is

kT/(qE_s) = 0.02585 V/(0.1606 × 10⁶ V/cm) = 1.61 nm,

and the number per area is about 10¹⁷ cm⁻³ × 1.61 × 10⁻⁷ cm = 1.61 × 10¹⁰ cm⁻². The grid value is 2.5% higher than this estimate. The direction is as expected: the field weakens away from the surface, so the potential falls more slowly than E_s x and the electrons reach further in.

**What changes at threshold**

The bias V_T marks a point on a gradual transition. The grid solutions 0.3 V below and 0.3 V above it show what happens on the two sides.

Over the 0.3 V leading up to threshold, the surface potential rises by 0.255 V and the oxide drop by the remaining 0.045 V. The added silicon charge is C_ox times the latter, or 1.9 × 10¹¹ elementary charges per cm². Electrons supply 1.65 × 10¹⁰ cm⁻² of it, about 9%. The rest comes from holes that leave as the depleted region widens.

Over the next 0.3 V, the surface potential rises by only 0.109 V and the oxide drop by 0.191 V. The added charge is 8.2 × 10¹¹ cm⁻². The electron number grows from 0.165 × 10¹¹ to 7.82 × 10¹¹ cm⁻², which is about 93% of the added charge. A small rise in potential now brings in many electrons, and they screen the gate.

The last solution is less secure than the value at threshold. A rise of 0.109 V multiplies the surface electron density by exp(0.109/0.02585) ≈ 68, to about 7 × 10¹⁸ cm⁻³, where Boltzmann statistics begins to be strained.

**How far the value can be trusted**

The second decimal depends on n_i. Raising ln n_i by a small amount δ lowers 2φ_F by 2(kT/q)δ. The oxide drop varies as the square root of 2φ_F, so it changes by 0.2408/(2 × 0.8334) = 0.144 times as much. Together,

δV = −2 × 0.02585 V × 1.144 × δ = −0.059 V × δ.

For n_i = 1.5 × 10¹⁰ cm⁻³, δ = ln 1.5 = 0.405 and the shift is −0.024 V. The full formula gives 1.050 V, in agreement. The figure of 1.07 V therefore belongs to the stated n_i. Full ionization is also an idealization. Boron, bound by about 45 meV, is roughly 90 to 95% ionized in the neutral bulk at this doping and temperature. This lowers p₀, makes the cancellation of the carrier terms slightly inexact, and reduces V_T − V_FB by roughly 0.005 V.

Fixed charge at the interface does not alter the result. A sheet of charge σ per area changes the displacement condition to ε_ox E_ox = Q − σ, so the oxide drop becomes (Q − σ)/C_ox. The term −σ/C_ox is also present at flat band, where Q = 0, and it cancels in the difference. Both V_T and V_FB move, by the same amount.

Interface traps behave differently if their occupation follows the bias. If their charge changes by Δσ between flat band and threshold, the difference V_T − V_FB changes by −Δσ/C_ox. Traps that capture electrons as the bands bend have Δσ < 0 and increase it. If the doping, the oxide thickness and the temperature stay the same, a growing separation between threshold and flat band can thus point to bias-dependent interface charge, whereas a common shift of both can come from fixed charge. More doping or a thicker oxide would also widen the separation, and so would a lower temperature: because n_i falls steeply on cooling, the separation grows by roughly 0.03 V from 300 K to 280 K.

Confinement limits the model in another way. The classical electron layer is only 1.6 nm thick, and its density is greatest at the interface itself. A quantum treatment makes the electron density small there, because the oxide is a high barrier. The condition "surface electron density equals bulk hole density" would then have to be replaced, for example by one on the number of electrons per area, and the threshold voltage would change with it. The change is not small on the scale considered here. For a (100) surface at this field, in an effective-mass treatment with a hard wall at the oxide, the lowest electron level lies about 50 meV above the band edge at the interface. Reaching the classical number of electrons per area then takes about 0.03 V more bias, a larger shift than the one from n_i found above.

Table of computed values

```
Temperature: 300 K
Acceptor density: 1.0e+17 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Oxide thickness: 5.0 nm
Relative permittivity Si: 11.7 (dimensionless)
Relative permittivity SiO2: 3.9 (dimensionless)
Thermal voltage kT/q: 0.025852 V
u_F: 16.1181 (dimensionless)
phi_F: 0.4167 V
Surface potential 2 phi_F: 0.8334 V
Depletion width: 103.8 nm
Surface field in Si: 0.1606 MV/cm
Charge per area, formula: 0.1663 uC/cm^2
Charge per area, grid: 0.1663 uC/cm^2
Oxide capacitance: 0.6906 uF/cm^2
Oxide voltage drop: 0.2408 V
Threshold above flat band, formula: 1.0742 V
Threshold above flat band, grid: 1.0742 V
Same formula, n_i = 1.5e+10 cm^-3: 1.0502 V
Charge integral at u = 2 u_F: 32.2362 against u = 32.2362 (dimensionless)
Charge integral at u = 1.5 u_F: 23.1775 against u = 24.1771 (dimensionless)
Total sheet density N W: 1.0381e+12 cm^-2
Electron sheet, grid: 1.651e+10 cm^-2
Electron sheet, estimate: 1.610e+10 cm^-2
Shortfall of hole depletion below N W: 1.650e+10 cm^-2
Electron share of charge: 1.59 %
Bias offset for comparison: 0.3 V
Surface potential below threshold: 0.5781 V
Surface potential above threshold: 0.9425 V
Surface potential rise up to threshold: 0.2552 V
Surface potential rise beyond threshold: 0.1091 V
Electron sheet below threshold: 1.046e+06 cm^-2
Electron sheet above threshold: 7.820e+11 cm^-2
```
